BORON THROUGH A SiGe LAYER INTO Si: THE DOSE-MATCHED GAUSSIAN PROFILE

1. Profile and conventions

Boron ions of one energy and one angle of incidence enter a SiGe film of thickness t1 that lies on a thick Si substrate. Depth x is measured from the top surface of the film and is positive into the wafer. The film occupies 0 < x < t1 and the substrate occupies x > t1. The incident dose Φ is the number of ions per unit area.

Two reference profiles are the input. Each belongs to the same implant into a thick target of a single material. With the standard normal density

φ(u) = exp(−u²/2)/√(2π)

they are

thick SiGe: N1(x) = (Φ/s1) φ((x − R1)/s1)
thick Si: N2(z) = (Φ/s2) φ((z − R2)/s2)

Here R1 and R2 are the mean projected ranges, s1 and s2 are the standard deviations in depth (the straggles), and z is the depth below the surface of a bare Si target. All four parameters are positive.

Each Gaussian is normalised to Φ over the whole axis, so a part of it lies above the target surface. This part is counted with the film. The dose assigned to the film is therefore the integral of N1 from −∞ to t1, and the transmitted dose is the integral of N1 from t1 to +∞.

The layered target is described by two pieces:

for x < t1: N(x) = N1(x)
for x > t1: N(x) = N2(x − t1 + te)

The second piece is the profile of bare Si, moved rigidly along the depth axis. The length te is the thickness of Si that stands in for the film: just below the interface, the argument of N2 equals te. The task is to find te.

2. The result

Dose matching gives

te = R2 + (t1 − R1) s2/s1 (1)

Range scaling is a different rule. It counts the film as the fraction t1/R1 of a mean range and assigns it the same fraction of the range in Si:

tr = t1 R2/R1 (2)

The two rules agree if and only if s1/R1 = s2/R2 or t1 = R1. Two derivations follow. The first balances doses at the interface. The second follows single ions and obtains the dose balance as a consequence.

3. Route A: balance of doses

Step A1. Define the cumulative normal function

P(u) = ∫ φ(v) dv from −∞ to u = ½ [1 + erf(u/√2)]

It rises from 0 to 1, and its derivative φ(u) is positive for every finite u. Hence P is strictly increasing, and P(a) = P(b) implies a = b.

Step A2. Compute the dose assigned to the film. The substitution v = (x − R1)/s1, with dx = s1 dv, turns the integral of N1 from −∞ to t1 into

film dose = Φ P(u1), with u1 = (t1 − R1)/s1

The number u1 is the position of the interface, measured from the film's mean range in units of the film's straggle.

Step A3. Compute the dose in the substrate for an arbitrary te. The substitution z = x − t1 + te maps the interface x = t1 to z = te and leaves the length element unchanged. Then v = (z − R2)/s2 gives

substrate dose = Φ [1 − P(u2)], with u2 = (te − R2)/s2

Step A4. Require that the two doses add up to Φ:

Φ P(u1) + Φ [1 − P(u2)] = Φ

This reduces to P(u1) = P(u2), and by step A1 to u1 = u2. Written out,

(t1 − R1)/s1 = (te − R2)/s2

Multiplication by s2 and addition of R2 give equation (1). Because P is strictly increasing, every other value of te gives a total that differs from Φ.

Step A5. Compare with range scaling. Inserting tr from equation (2) in place of te gives the standardised depth

ur = (t1 R2/R1 − R2)/s2 = (R2/s2)(t1/R1 − 1)

The film side can be written in the same form:

u1 = (R1/s1)(t1/R1 − 1)

Range scaling conserves the dose when ur = u1. The factor t1/R1 − 1 is common to both. Either it vanishes, which means t1 = R1, or it can be divided out, which leaves R2/s2 = R1/s1. This is the stated condition.

4. Route B: following single ions

Step B1. Give each ion a number u that states how deep it goes relative to the other ions. The numbers are distributed over the ions with the density φ(u), so Φ φ(u) du ions per unit area have numbers between u and u + du. The ion with number u would stop at

X1 = R1 + s1 u in thick SiGe
X2 = R2 + s2 u in thick Si

The same u appears in both lines: an ion that runs deep in one material runs deep in the other. The interval du covers a depth s1 du in SiGe, so the concentration there is Φ φ(u)/s1 with u = (x − R1)/s1. That is N1(x). The same argument in Si gives N2(z).

Step B2. Send the ions into the layered target. An ion with X1 ≤ t1 stops in the film at x = X1. An ion with X1 > t1 enters the substrate. For such an ion the film acts as a fixed thickness te of Si, so the ion penetrates to a depth X2 − te below the interface. Its final position is

X = t1 + X2 − te = t1 + R2 + s2 u − te

Step B3. Require that the stopping position is a continuous function of u. An ion that barely gets through the film then comes to rest directly below the interface. The limiting ion has X1 = t1, and therefore the number

u1 = (t1 − R1)/s1

Continuity demands X = t1 for this ion, so te = X2 at u = u1:

te = R2 + s2 u1 = R2 + (t1 − R1) s2/s1

This is equation (1). No integral has been evaluated, and no dose has been set equal to another.

Step B4. Derive the substrate profile. For transmitted ions, an interval du covers the depth dX = s2 du. The concentration at x is therefore Φ φ(u)/s2, where u follows from the last line of step B2:

u = (x − t1 + te − R2)/s2

Comparison with the definition of N2 shows that the concentration is N2(x − t1 + te), as stated in section 1.

Step B5. Obtain the dose balance. The stopping position rises with u, at the rate s1 in the film and s2 in the substrate, and it has no jump. Each ion thus stops at one depth. Ions with u ≤ u1 are assigned to the film and ions with u > u1 to the substrate, so the two groups together contain Φ ions per unit area. Dose conservation is a result of this route.

Step B6. Compare with range scaling. Plot the equivalent thickness against t1. Equation (1) is a straight line of slope s2/s1 through the point (R1, R2). Equation (2) is a straight line of slope R2/R1 through the same point. Two straight lines with a common point agree elsewhere if and only if their slopes are equal. So the rules agree at t1 = R1, and at any other thickness they agree if and only if s2/s1 = R2/R1, which is the same as s1/R1 = s2/R2.

The route also shows what happens to the remaining path of an ion. Subtracting the condition for the limiting ion from the position of a general transmitted ion gives

X − t1 = s2 (u − u1) = (s2/s1)(X1 − t1)

The distance that the ion would still have covered in SiGe is multiplied by the ratio of straggles.

5. What each route assumes

Premises shared by both routes:

– The target is uniform in the lateral directions, so depth is the sole coordinate.
– Both thick-target profiles are Gaussian, with parameters for the same ion, energy and angle.
– R1 and s1 do not depend on the film thickness.
– The film keeps the profile N1 down to the interface.
– The part of N1 above the surface is counted with the film.
– The boron stays where it stopped.

Premises of Route A alone:

– The substrate profile is N2 moved rigidly, with its straggle s2 unchanged.
– The film dose and the substrate dose add up to Φ.

Route A makes no statement about individual ions. The numbers that enter are the fractions of ions beyond a given depth in each thick target. How the stopping depth of an ion in SiGe is related to the depth the same ion would reach in Si does not enter.

Premises of Route B alone:

– Each ion has the same standardised depth u in both materials.
– The film replaces the same thickness of Si for every transmitted ion.
– The stopping position is continuous in u across the interface.

Route B does not assume the dose balance. It pays for this with a statement about single ions that the concentration profiles cannot confirm, because Route A reaches the same profile without it.

Both routes extend beyond the Gaussian. Replace φ by any other normalised density that is positive on the whole axis, and use the same density for both materials. Its cumulative function is again strictly increasing, so steps A1 to A4 hold, and steps B1 to B5 use no other property of φ. Equation (1) is unchanged, with R and s as the location and the scale of that density.

6. The dose error of range scaling

Subtracting equation (2) from equation (1) gives

te − tr = (t1 − R1)(s2/s1 − R2/R1) (3)

Suppose the range-scaled thickness tr is used in the substrate profile. By step A3 the substrate then holds Φ [1 − P(ur)], and the total differs from the incident dose by

ΔΦ = Φ [P(u1) − P(ur)] (4)

The sign follows from step A5. Let the relative straggle be larger in the film, s1/R1 > s2/R2. Then R2/s2 > R1/s1, and ur has the same sign as u1 but a larger magnitude. For t1 < R1 both numbers are negative, so ur < u1 and ΔΦ > 0: range scaling creates dose. For t1 > R1 it loses dose.

7. A worked model

The following numbers define a model of a boron implant through SiGe into Si. The four range parameters are assumed:

SiGe film: R1 = 60 nm, s1 = 30 nm
Si substrate: R2 = 80 nm, s2 = 32 nm

The relative straggles are s1/R1 = 0.500 and s2/R2 = 0.400, so the two rules differ unless t1 = R1. The film thickness is t1 = 30 nm and the dose is Φ = 10¹⁵ cm⁻².

Standardised interface depth: u1 = −1.

Equivalent thickness from equation (1): te = 48 nm.

Equivalent thickness from equation (2): tr = 40 nm.

Dose assigned to the film: 15.9 % of Φ.

Transmitted dose: Φ [1 − P(u1)] = 8.41 × 10¹⁴ cm⁻².

With range scaling, ur = −1.25, and equation (4) gives an excess of 5.30 % of Φ. The excess comes entirely from the choice of te, since all other inputs are the same.

The substrate piece has its maximum where the argument of N2 equals R2:

xp = t1 − te + R2 = t1 + (R1 − t1) s2/s1

This point lies inside the substrate if t1 < R1. In the model it lies at xp = 62 nm, and the concentration there is Φ/(√(2π) s2) = 1.25 × 10²⁰ cm⁻³. For t1 ≥ R1 the concentration in the substrate falls from the interface downwards.

Dose matching does not make the concentration continuous. At the interface both Gaussians have the same standardised depth u1, so their exponentials are equal and

N1(t1)/N2(te) = s2/s1

The model has 8.07 × 10¹⁹ cm⁻³ just above the interface and 7.56 × 10¹⁹ cm⁻³ just below it. The step follows from the change in straggle, as step B4 shows: the same number of ions is spread over a depth s1 du on one side and s2 du on the other.

For other film thicknesses in the same model, equations (1) and (2) give:

t1 = 15 nm: te = 32 nm, tr = 20 nm
t1 = 60 nm: te = tr = 80 nm
t1 = 90 nm: te = 112 nm, tr = 120 nm

The difference changes sign at t1 = R1, as equation (3) requires.

8. Film thickness and dose control

The transmitted dose is the integral of N1 from t1 to +∞. Its derivative with respect to the lower limit is

d(transmitted dose)/dt1 = −N1(t1)

A small thickness error δ therefore changes the transmitted dose by −N1(t1) δ to first order. In the model the relative change is 0.959 % per nanometre of film, with a thicker film transmitting less. The equivalent thickness changes by (s2/s1) δ, so the substrate profile moves towards the interface by 1.07 nm for each added nanometre.

9. Covered and open areas of a pattern

Let the SiGe film cover part of the wafer and be absent elsewhere, with the Si surface at the same level in both areas. Consider points so far from the film edge that each area can be treated as laterally uniform. Measure the depth y from the Si surface. Then

open area: N = N2(y)
covered area: N = N2(y + te)

Any concentration that is reached at depth y in the open area is reached at y − te in the covered area, provided y > te. The profile below the film is thus shallower by te.

As an application, let the Si contain a uniform donor concentration NB = 10¹⁷ cm⁻³, and define the crossing depth as the deeper point where the boron concentration equals NB. Setting N2 equal to NB and taking the logarithm gives

open area: yc = R2 + s2 √(2 ln[Φ/(√(2π) s2 NB)])
covered area: yc − te

The model gives 201 nm in the open area and 153 nm under the film. Range scaling would place the second crossing deeper by te − tr = 8 nm.

10. The part of the Gaussian above the surface

As t1 goes to zero, equation (1) tends to

te(0) = R2 − R1 s2/s1

In the model this is 16 nm, although no film is left. The cause is the convention of section 1. The SiGe Gaussian places the fraction P(−R1/s1) of the dose above the surface, and the Si Gaussian places P(−R2/s2) there. In the model these are 2.28 % and 0.621 %. The offset te(0) makes the two fractions equal. It vanishes if s1/R1 = s2/R2. An open area is therefore described by N2(y) itself, as in section 9, and not by the limit of equation (1).

A second convention removes the offset. Cut each Gaussian at its own surface and rescale it so that the part inside the target holds the full dose Φ. The fractions inside are P(R1/s1) and P(R2/s2), and the matching condition becomes

P((R1 − t1)/s1)/P(R1/s1) = P((R2 − te)/s2)/P(R2/s2) (5)

At t1 = 0 both sides equal 1 for te = 0. If R1/s1 = R2/s2, the denominators are equal and equation (5) reduces to equation (1). Otherwise te has to be found numerically. For the model film of 30 nm, equation (5) gives te = 46.1 nm, compared with 48 nm from equation (1). The convention must therefore be stated together with the value of te.

11. Problems with solutions

Problem 1. Which film thickness transmits the fraction f = 0.9 of the dose in the model of section 7, and what is its equivalent thickness?

Solution. The transmitted fraction is 1 − P(u1), so u1 solves P(u1) = 1 − f. The root is u1 = −1.28. The definition of u1 gives t1 = R1 + s1 u1 = 21.6 nm, and equation (1) gives te = R2 + s2 u1 = 39.0 nm.

Problem 2. A film of material 1 with thickness t1 lies on a film of material 2 with thickness t2, and both lie on a thick substrate of material 3 with Gaussian parameters R3 and s3. Find the equivalent thickness of the stack in material 3.

Solution. In material 2 the profile is N2(x − t1 + te), with te from equation (1). At the lower interface, x = t1 + t2, the argument of N2 is te + t2. The standardised depth there is

(te + t2 − R2)/s2 = (t1 − R1)/s1 + t2/s2

The dose beyond this interface must equal the dose in material 3. By step A4 the standardised depths on the two sides are then equal, so the equivalent thickness is

R3 + s3 [(t1 − R1)/s1 + t2/s2]

Each film adds its thickness divided by its own straggle. The mean range enters through the top film and the substrate. Exchanging the two films, each with its own thickness, replaces R1/s1 by R2/s2 in the bracket, so the order of the films matters unless these two ratios are equal.